\section*{Dyakonov–Perel Spin Relaxation Rates for Mixed Linear Rashba and Dresselhaus Coupling}

\section{Equal couplings: a spin that turns about one axis}

Consider electrons in a (001) quantum well, with $x\parallel[100]$ and $y\parallel[010]$. Their spin-orbit energy, linear in the wave vector, is
\begin{equation}
H=\alpha(k_y\sigma_x-k_x\sigma_y)+\beta(k_x\sigma_x-k_y\sigma_y),
\label{H}
\end{equation}
where $\alpha$ is the Rashba and $\beta$ the Dresselhaus coefficient. Let
\begin{equation}
\mathbf e_1=\frac{(1,1)}{\sqrt2},\qquad
\mathbf e_2=\frac{(-1,1)}{\sqrt2},\qquad
\mathbf e_1\times\mathbf e_2=\mathbf e_z .
\end{equation}
For $\beta=\alpha$ the terms combine into a product:
\begin{equation}
H=\alpha(k_x+k_y)(\sigma_x-\sigma_y)
=\alpha(\sqrt2\,k_1)(-\sqrt2\,\sigma_2)=-2\alpha k_1\sigma_2 .
\end{equation}
Every electron, whatever its direction of motion, precesses about $\mathbf e_2$. Writing $H=\tfrac{\hbar}{2}\Omega_2\sigma_2$ gives the angular velocity $\Omega_2=-4\alpha k_1/\hbar$.

The spin component along $\mathbf e_2$ is conserved. A spin that starts along $z$ has $S_z=\cos\theta$, with
\begin{equation}
\theta(t)=\int_0^t\Omega_2\,dt'=-\frac{4\alpha}{\hbar}\int_0^t k_1\,dt'
=-\frac{4m\alpha}{\hbar^2}X_1(t).
\end{equation}
Here $X_1$ is the displacement along $\mathbf e_1$, and the velocity is taken as $\hbar\mathbf k/m$. The spin-dependent part of the velocity is smaller by a factor of the order of the spin splitting over the Fermi energy, and is neglected. The precession angle thus depends on where the electron has arrived, not on how it got there.

Scattering makes $X_1$ a random walk. Let scattering be elastic and independent of spin, with rate $W(\theta)\,d\theta$ for a deflection by $\theta$ and $W(\theta)=W(-\theta)$. A deflection replaces $\mathbf k$ on average by $\mathbf k\cos\theta$, because the perpendicular parts from $\pm\theta$ cancel. Therefore
\begin{equation}
\frac{d\langle\mathbf k\rangle}{dt}=-\frac{\langle\mathbf k\rangle}{\tau_1},
\qquad
\frac1{\tau_1}=\int_{-\pi}^{\pi}W(\theta)(1-\cos\theta)\,d\theta .
\label{tau}
\end{equation}
This $\tau_1$ is the transport time. The mean time between collisions is instead $1/\int W\,d\theta$. For initial directions spread evenly over the circle, $\langle k_ik_j\rangle=\tfrac12k^2\delta_{ij}$, so
\begin{equation}
\langle k_i(t')k_j(t'')\rangle=\frac{k^2}{2}\,\delta_{ij}\,e^{-|t'-t''|/\tau_1}.
\label{corr}
\end{equation}
The time integral needed here and later is
\begin{align}
J(t)&=\int_0^t dt'\int_0^{t'}dt''\,e^{-(t'-t'')/\tau_1}
=\int_0^t\tau_1\left(1-e^{-t'/\tau_1}\right)dt'\nonumber\\
&=\tau_1\left[t-\tau_1\left(1-e^{-t/\tau_1}\right)\right].
\label{J}
\end{align}
With $v=\hbar k/m$, the two time orderings contribute equally and give $\langle X_1^2\rangle=2(v^2/2)J(t)$. For $t\gg\tau_1$ this is $2Dt$, with $D=v^2\tau_1/2$.

If the spin turns little in a time $\tau_1$, then $\theta$ is a sum of many small, nearly independent steps and is approximately Gaussian. Its mean cosine is $e^{-\langle\theta^2\rangle/2}$, so $S_z$ decays at the rate
\begin{equation}
\left(\frac{4m\alpha}{\hbar^2}\right)^2D
=\frac{16m^2\alpha^2}{\hbar^4}\,\frac{\hbar^2k^2\tau_1}{2m^2}
=\frac{8\alpha^2k^2\tau_1}{\hbar^2}.
\label{equal}
\end{equation}
The rate is proportional to $\tau_1$: more frequent scattering preserves the spin longer, because it shortens the steps of the walk. This is motional narrowing. The case $\beta=-\alpha$ is the same with $\mathbf e_1$ as the fixed axis. When $|\alpha|\ne|\beta|$ the precession axis changes at each collision, rotations no longer commute, and the angle is no longer a function of position. The averaging must then be done with vectors.

\section{The precession vector for arbitrary couplings}

Inverting the definition of the axes gives $k_x=(k_1-k_2)/\sqrt2$ and $k_y=(k_1+k_2)/\sqrt2$, and the same relations hold for $\sigma_x,\sigma_y$. The Rashba term becomes
\begin{align}
k_y\sigma_x-k_x\sigma_y
&=\tfrac12\left[(k_1+k_2)(\sigma_1-\sigma_2)-(k_1-k_2)(\sigma_1+\sigma_2)\right]\nonumber\\
&=k_2\sigma_1-k_1\sigma_2 ,
\end{align}
since the products $k_1\sigma_1$ and $k_2\sigma_2$ cancel. The Dresselhaus term becomes
\begin{align}
k_x\sigma_x-k_y\sigma_y
&=\tfrac12\left[(k_1-k_2)(\sigma_1-\sigma_2)-(k_1+k_2)(\sigma_1+\sigma_2)\right]\nonumber\\
&=-k_2\sigma_1-k_1\sigma_2 .
\end{align}
Adding them with their coefficients,
\begin{equation}
H=(\alpha-\beta)k_2\sigma_1-(\alpha+\beta)k_1\sigma_2 .
\end{equation}
Comparison with $H=\tfrac{\hbar}{2}\boldsymbol\Omega\cdot\boldsymbol\sigma$ yields
\begin{equation}
\Omega_1=\frac{2(\alpha-\beta)k_2}{\hbar},\qquad
\Omega_2=-\frac{2(\alpha+\beta)k_1}{\hbar},\qquad \Omega_z=0 .
\label{Omega}
\end{equation}
The sense of rotation follows from $[\sigma_j,\sigma_i]=2i\epsilon_{jil}\sigma_l$:
\begin{equation}
\frac{d\sigma_i}{dt}=\frac{i}{\hbar}[H,\sigma_i]
=\frac i2\Omega_j\,2i\epsilon_{jil}\sigma_l
=\epsilon_{ijl}\Omega_j\sigma_l=(\boldsymbol\Omega\times\boldsymbol\sigma)_i .
\end{equation}
With $\mathbf S=\langle\boldsymbol\sigma\rangle$, each electron obeys $\dot{\mathbf S}=\boldsymbol\Omega\times\mathbf S$.

Because $\langle k_1^2\rangle=\langle k_2^2\rangle=k^2/2$ and $\langle k_1k_2\rangle=0$, the angular averages are
\begin{equation}
\langle\Omega_1^2\rangle=\frac{2(\alpha-\beta)^2k^2}{\hbar^2},\quad
\langle\Omega_2^2\rangle=\frac{2(\alpha+\beta)^2k^2}{\hbar^2},\quad
\langle\Omega_1\Omega_2\rangle=0 .
\label{moments}
\end{equation}
Reversing the sign convention of one coefficient exchanges the roles of $\mathbf e_1$ and $\mathbf e_2$, so the axis labels below belong to the signs in Eq.~\eqref{H}.

\section{First derivation: following one electron}

Let the polarization be spatially uniform, with no external magnetic field. Start an ensemble with common spin $\mathbf S(0)$ and evenly distributed directions of motion. Integrating $\dot{\mathbf S}=\boldsymbol\Omega\times\mathbf S$ and inserting the result into itself once gives, over an interval $\Delta$,
\begin{align}
\mathbf S(\Delta)={}&\mathbf S(0)+\int_0^\Delta dt'\,\boldsymbol\Omega(t')\times\mathbf S(0)\nonumber\\
&+\int_0^\Delta dt'\int_0^{t'}dt''\,\boldsymbol\Omega(t')\times
\left[\boldsymbol\Omega(t'')\times\mathbf S(0)\right]+\cdots .
\label{series}
\end{align}
The later field stands on the left. The first-order term averages to zero. So does every odd order: the trajectory with all wave vectors reversed is equally probable and has the opposite $\boldsymbol\Omega$.

In the second-order term use $\mathbf a\times(\mathbf b\times\mathbf c)=\mathbf b(\mathbf a\cdot\mathbf c)-\mathbf c(\mathbf a\cdot\mathbf b)$. Since $\boldsymbol\Omega$ is linear in $\mathbf k$, Eq.~\eqref{corr} gives its correlations the same exponential:
\begin{align}
&\left\langle\boldsymbol\Omega(t')\times[\boldsymbol\Omega(t'')\times\mathbf S]\right\rangle_i\nonumber\\
&\qquad=-e^{-(t'-t'')/\tau_1}\sum_j
\left[\langle\Omega^2\rangle\delta_{ij}-\langle\Omega_i\Omega_j\rangle\right]S_j .
\end{align}
Define
\begin{equation}
\Gamma_{ij}=\tau_1\left[\langle\Omega^2\rangle\delta_{ij}-\langle\Omega_i\Omega_j\rangle\right].
\label{tensor}
\end{equation}
The time integral is $J(\Delta)$, which tends to $\tau_1\Delta$ for $\Delta\gg\tau_1$. Hence
\begin{equation}
\langle S_i(\Delta)\rangle-S_i(0)\simeq-\Delta\sum_j\Gamma_{ij}S_j(0).
\label{step}
\end{equation}

The fourth-order term is of order $(\Omega^2\tau_1\Delta)^2$, since its four fields must be correlated in time. It is negligible beside the second if $\Omega^2\tau_1\Delta\ll1$. The interval must therefore satisfy
\begin{equation}
\tau_1\ll\Delta\ll\frac1{\Omega^2\tau_1},
\label{window}
\end{equation}
which is possible if $(\Omega\tau_1)^2\ll1$.

To repeat the step, one must ask whether the spin at the end of an interval is independent of the direction of motion. It is not quite: it retains a part of order $\Omega\tau_1S$ correlated with the current direction. In the next interval that part acts through the first-order term for a time of order $\tau_1$ and contributes about $\Omega^2\tau_1^2S$. This is smaller than the change in Eq.~\eqref{step} by $\tau_1/\Delta$. The steps may therefore be chained, and on times long compared with $\Delta$ they give $\dot S_i=-\sum_j\Gamma_{ij}S_j$.

The off-diagonal elements vanish by Eq.~\eqref{moments}. The diagonal ones are
\begin{align}
\Gamma_1&=\tau_1\left(\langle\Omega^2\rangle-\langle\Omega_1^2\rangle\right)
=\tau_1\langle\Omega_2^2\rangle
=\frac{2(\alpha+\beta)^2k^2\tau_1}{\hbar^2},\label{g1}\\
\Gamma_2&=\tau_1\left(\langle\Omega^2\rangle-\langle\Omega_2^2\rangle\right)
=\tau_1\langle\Omega_1^2\rangle
=\frac{2(\alpha-\beta)^2k^2\tau_1}{\hbar^2},\label{g2}\\
\Gamma_z&=\tau_1\langle\Omega^2\rangle=\Gamma_1+\Gamma_2
=\frac{4(\alpha^2+\beta^2)k^2\tau_1}{\hbar^2}.\label{gz}
\end{align}
A field cannot turn a spin parallel to itself, so each component is relaxed by the fields perpendicular to it. The normal component feels both in-plane fields, which is the origin of the sum rule. An in-plane spin between $\mathbf e_1$ and $\mathbf e_2$ has two components with different rates when $\alpha\beta\neq0$; it decays as two exponentials and turns towards the slower axis.

At $\alpha=\beta$, Eq.~\eqref{g2} vanishes and the other two rates equal Eq.~\eqref{equal}. With one coupling alone, the in-plane rates are equal and $\Gamma_z$ is twice as large. The diffusive form of the opening case also survives for the in-plane rates: with $Q_\pm=2m(\alpha\pm\beta)/\hbar^2$,
\begin{equation}
DQ_\pm^2=\frac{\hbar^2k^2\tau_1}{2m^2}\,\frac{4m^2(\alpha\pm\beta)^2}{\hbar^4}
=\frac{2(\alpha\pm\beta)^2k^2\tau_1}{\hbar^2},
\label{DQ}
\end{equation}
which is $\Gamma_1$ for the upper sign and $\Gamma_2$ for the lower.

\section{Second derivation: the kinetic equation}

Now let $\mathbf S_\varphi(t)$ be the mean spin of electrons moving at angle $\varphi$ from $\mathbf e_1$. Precession and scattering change it according to
\begin{equation}
\frac{\partial\mathbf S_\varphi}{\partial t}
=\boldsymbol\Omega_\varphi\times\mathbf S_\varphi
+\int_{-\pi}^{\pi}W(\theta)\left(\mathbf S_{\varphi-\theta}-\mathbf S_\varphi\right)d\theta .
\label{kin}
\end{equation}
Scattering from static impurities is a one-particle process, so the collision term is linear in the density matrix and has no Pauli blocking factor.

Acting on $\cos\varphi$, the collision term gives
\begin{equation}
\int W(\theta)\left[\cos\varphi\cos\theta+\sin\varphi\sin\theta-\cos\varphi\right]d\theta
=-\frac{\cos\varphi}{\tau_1},
\end{equation}
because the sine part is odd in $\theta$. The same holds for $\sin\varphi$, so first harmonics decay at the rate $1/\tau_1$.

Split $\mathbf S_\varphi=\mathbf S+\delta\mathbf S_\varphi$, where $\mathbf S$ is the angular average and $\langle\delta\mathbf S\rangle=0$. Averaging Eq.~\eqref{kin} removes the collision term, since scattering conserves spin, and removes $\langle\boldsymbol\Omega\rangle\times\mathbf S=0$:
\begin{equation}
\dot{\mathbf S}=\langle\boldsymbol\Omega\times\delta\mathbf S\rangle .
\label{avg}
\end{equation}
Subtracting this from Eq.~\eqref{kin} gives the equation for $\delta\mathbf S$. Its source $\boldsymbol\Omega\times\mathbf S$ is a pure first harmonic. The remaining precession terms contain $\boldsymbol\Omega\times\delta\mathbf S$ and are smaller than the source by $\Omega\tau_1$. To leading order,
\begin{equation}
\frac{\partial\,\delta\mathbf S_\varphi}{\partial t}
=\boldsymbol\Omega_\varphi\times\mathbf S-\frac{\delta\mathbf S_\varphi}{\tau_1}.
\end{equation}
The average $\mathbf S$ hardly changes during $\tau_1$. With $\delta\mathbf S=0$ initially, the solution is
\begin{equation}
\delta\mathbf S_\varphi=\tau_1\left(1-e^{-t/\tau_1}\right)\boldsymbol\Omega_\varphi\times\mathbf S .
\end{equation}
Insertion into Eq.~\eqref{avg} and the double-product identity give
\begin{align}
\dot{\mathbf S}&=\tau_1\left(1-e^{-t/\tau_1}\right)
\left[\langle\boldsymbol\Omega(\boldsymbol\Omega\cdot\mathbf S)\rangle
-\langle\Omega^2\rangle\mathbf S\right],\nonumber\\
\dot S_i&=-\left(1-e^{-t/\tau_1}\right)\Gamma_iS_i .
\end{align}
The bracket is the tensor of Eq.~\eqref{tensor}, so the rates are again Eqs.~\eqref{g1}--\eqref{gz}. Integration also supplies the initial transient:
\begin{equation}
S_i(t)=S_i(0)\exp\left\{-\Gamma_i\left[t-\tau_1\left(1-e^{-t/\tau_1}\right)\right]\right\}.
\label{trans}
\end{equation}
The decay starts quadratically in time and becomes exponential after a few $\tau_1$.

\subsection*{Two cases beyond slow precession}

For pure Rashba coupling, $\Omega=2|\alpha|k/\hbar$ is the same for all directions. Put $\mathbf n_\varphi=\hat{\boldsymbol\Omega}_\varphi\times\mathbf e_z$, a first harmonic, and try $\mathbf S_\varphi=S_z\mathbf e_z+p\,\mathbf n_\varphi$. Since $\hat{\boldsymbol\Omega}\times\mathbf n=-\mathbf e_z$, Eq.~\eqref{kin} closes without approximation:
\begin{equation}
\dot S_z=-\Omega p,\qquad \dot p=\Omega S_z-\frac p{\tau_1}.
\end{equation}
For solutions proportional to $e^{st}$,
\begin{equation}
s^2+\frac s{\tau_1}+\Omega^2=0,\qquad
s=\frac{-1\pm\sqrt{1-4\Omega^2\tau_1^2}}{2\tau_1}.
\label{rashba}
\end{equation}
For small $\Omega\tau_1$ the slow root is $-\Omega^2\tau_1=-\Gamma_z$. Above $\Omega\tau_1=1/2$ the roots are complex: $S_z$ oscillates, and its envelope decays at $1/(2\tau_1)$, faster when scattering is more frequent. Motional narrowing of the normal component has ended. This solution does not cover the in-plane spin, whose crossover lies elsewhere: for isotropic scattering its slowest mode stays real, and at fixed $\Omega$ its rate still grows with $\tau_1$ between $\Omega\tau_1=1/2$ and $1$.

For equal couplings and isotropic scattering, let $a=4|\alpha|k/\hbar$ and $F_\varphi=S_{z,\varphi}+iS_{1,\varphi}$. Precession about $\mathbf e_2$ gives $\dot F=i\Omega_2F$, with $\Omega_2=-a\cos\varphi$ for $\alpha>0$. Isotropic scattering returns $F_\varphi$ to its average $F$ at rate $1/\tau_1$, so a mode $e^{st}$ obeys
\begin{equation}
\left(1+s\tau_1+ia\tau_1\cos\varphi\right)F_\varphi=F .
\end{equation}
Divide by the bracket and average. Write $c=1+s\tau_1>0$ and $d=a\tau_1$. Pairing $\varphi$ with $\varphi+\pi$ removes the imaginary part, and $u=\tan\varphi$ gives
\begin{equation}
1=\left\langle\frac{c}{c^2+d^2\cos^2\varphi}\right\rangle
=\frac2\pi\int_0^\infty\frac{c\,du}{c^2(1+u^2)+d^2}
=\frac1{\sqrt{c^2+d^2}} .
\end{equation}
Thus $c=\sqrt{1-d^2}$, and for $a\tau_1<1$ the decay rate is
\begin{equation}
-s=\frac{1-\sqrt{1-a^2\tau_1^2}}{\tau_1}
=\frac{a^2\tau_1}{2}\left(1+\frac{a^2\tau_1^2}{4}+\cdots\right).
\label{exact}
\end{equation}
The leading term is Eq.~\eqref{equal}. At $a\tau_1=0.5$ the full rate is $0.134/\tau_1$ and the narrowing formula gives $0.125/\tau_1$, about $7\%$ below it.

\section{A worked example}

Take $\alpha=0.20$ and $\beta=0.10\,\mathrm{meV\,nm}$, density $n=0.002\,\mathrm{nm^{-2}}$, $m=0.07\,m_e$ and $\tau_1=1\,\mathrm{ps}$. Let the temperature be far below the Fermi temperature, here about $79\,\mathrm K$, so that the gas is degenerate and one energy shell suffices. With two spin states, $k=\sqrt{2\pi n}=0.1121\,\mathrm{nm^{-1}}$. The larger precession amplitude is
\begin{equation}
\frac{2(\alpha+\beta)k}{\hbar}
=\frac{2(0.30)(0.1121)}{0.6582}\,\mathrm{ps^{-1}}=0.1022\,\mathrm{ps^{-1}},
\end{equation}
and the smaller is one third of it, $0.0341\,\mathrm{ps^{-1}}$. The mean square of each field is half its squared amplitude, so
\begin{align}
\Gamma_1&=\tfrac12(0.1022)^2(1)\,\mathrm{ps^{-1}}=5.22\,\mathrm{ns^{-1}},\nonumber\\
\Gamma_2&=\tfrac12(0.0341)^2(1)\,\mathrm{ps^{-1}}=0.58\,\mathrm{ns^{-1}},\nonumber\\
\Gamma_z&=(5.22+0.58)\,\mathrm{ns^{-1}}=5.80\,\mathrm{ns^{-1}}.
\end{align}
The lifetimes are about $192\,\mathrm{ps}$ along $\mathbf e_1$, $1.72\,\mathrm{ns}$ along $\mathbf e_2$ and $172\,\mathrm{ps}$ along $z$. A coupling ratio of two produces an in-plane anisotropy of nine. These are values of the linear model. In a real well the cubic Dresselhaus field must be included unless $k^2$ is far below the mean square wave vector $\langle k_z^2\rangle$ of the confined state. A GaAs well with these parameters does not meet that condition. There $|\beta|=\gamma\langle k_z^2\rangle$, and a bulk coefficient $\gamma$ near $10\,\mathrm{meV\,nm^3}$ gives $\langle k_z^2\rangle\approx0.01\,\mathrm{nm^{-2}}$, below $k^2=0.0126\,\mathrm{nm^{-2}}$. The first-harmonic part of the cubic field lowers $\beta$ by $\gamma k^2/4\approx0.03\,\mathrm{meV\,nm}$. The long lifetime along $\mathbf e_2$ is the most sensitive to it, because it rests on a partial cancellation of the two couplings: $\Gamma_2$ nearly doubles and the anisotropy falls from nine to about four.

The numerical check uses forward-peaked scattering with mean deflection cosine $0.698$, so the time between collisions is $0.302\,\mathrm{ps}$. Using that time in place of $\tau_1$ would give $1.75$ instead of $5.80\,\mathrm{ns^{-1}}$ for $\Gamma_z$. The slow eigenvalues of the full operator in Eq.~\eqref{kin} give $5.24$, $0.580$ and $5.83\,\mathrm{ns^{-1}}$ for $\mathbf e_1$, $\mathbf e_2$ and $z$. They differ from the formulas by at most about $0.5\%$ of the formula value. A test with both couplings scaled first to $0.4$ and then to $0.2$ of their example values confirms that the relative differences fall fourfold on halving, as corrections of order $(\Omega\tau_1)^2$ should. Halving $\tau_1$ lowers the operator rate for $z$ to $2.90\,\mathrm{ns^{-1}}$.

A simulation of 40\,000 random trajectories, with unitary spin evolution between collisions, tests the first derivation. After $100\,\mathrm{ps}$ the bracket in Eq.~\eqref{trans} is $99\,\mathrm{ps}$. Along $\mathbf e_1$ the predicted remaining spin is $e^{-0.517}=0.596$, and the simulation gives $0.596\pm0.002$.

\section{What each derivation assumes}

Both derivations need $\Omega\tau_1\ll1$ for the general rates. Both treat the orbital motion as unaffected by spin, which requires a spin splitting far below the Fermi energy, and as a sequence of separate collisions, which requires $k\ell\gg1$ for the mean free path $\ell=v\tau_1$. In the example the largest splitting is about $1\%$ of the Fermi energy and $k\ell\simeq21$.

They differ in what they ask of the scattering. The first uses the two-time correlation of $\boldsymbol\Omega$, together with the decay of higher correlations. It does not need a collision integral. If the normalized correlation of $\mathbf k$ is some other integrable function $C(t)$, common to both components, and if $k_1$ and $k_2$ stay uncorrelated at unequal times, the double integral in Eq.~\eqref{series} tends to $\Delta\int_0^\infty C(t)\,dt$, and this integral replaces $\tau_1$ in the rates. A cross-correlation, as from skew scattering, leaves $\Gamma_z$ in this form but couples $S_1$ and $S_2$ when $|\alpha|\ne|\beta|$ and changes the in-plane rates. The price is the intermediate interval of Eq.~\eqref{window}: the argument says nothing about fast precession.

The second assumes that collisions have no memory and that their rate depends on the deflection angle alone. In return it resolves the spin by direction of motion, and its starting equation remains usable when $\Omega\tau_1$ is not small, as Eqs.~\eqref{rashba} and~\eqref{exact} show. It also shows why the transport time appears for impurity scattering: a linear spin-orbit field is a first harmonic. Collisions between electrons, left out here, also relax the first harmonic of the spin, but they conserve the total momentum and hardly affect the mobility. Where they are frequent, the time in the spin relaxation rates is shorter than the one deduced from the mobility. A cubic Dresselhaus field, omitted here, would also contain third harmonics, which relax at the rate $\int W(\theta)(1-\cos3\theta)\,d\theta$. This equals $1/\tau_1$ for isotropic scattering but differs from it in general.

Both results refer to one energy shell. If several shells are occupied and scattering is elastic, each decays with its own $k^2\tau_1(k)$, and the total spin need not follow a single exponential. The vanishing of $\Gamma_2$ at $\alpha=\beta$ is likewise a property of the linear model with spin-independent scattering. There $\sigma_2$ commutes with the Hamiltonian, so the result does not depend on slow precession. An additional fluctuating field perpendicular to $\mathbf e_2$, with a nonzero correlation time, makes that lifetime finite.

\section*{Numbers as computed}
\begin{verbatim}
alpha = 0.20 meV nm, beta = 0.10 meV nm
density = 0.002 nm^-2, mass = 0.07 m_e
hbar = 0.65821 meV ps
Fermi wave number k = 0.11210 nm^-1
Fermi velocity = 185.39 nm/ps
Fermi energy = 6.840 meV
largest spin splitting = 0.0673 meV
transport time tau1 = 1.00 ps
k times mean free path = 20.78
scattering kappa = 2.0, mean cosine = 0.6978
time between collisions = 0.3022 ps
amplitude of Omega_1 = 0.03406 rad/ps
amplitude of Omega_2 = 0.10219 rad/ps
largest Omega*tau1 = 0.1022
spin along e2: formula rate = 0.5801 ns^-1
  formula lifetime = 1723.8 ps
  kinetic-operator rate = 0.5797 ns^-1
  rate from operator, tau1 halved = 0.2900 ns^-1
  error ratio on halving coupling = 4.000
  walk: spin left = 0.9445 +- 0.0003
  formula: spin left = 0.9442
spin along e1: formula rate = 5.2210 ns^-1
  formula lifetime = 191.5 ps
  kinetic-operator rate = 5.2418 ns^-1
  rate from operator, tau1 halved = 2.6131 ns^-1
  error ratio on halving coupling = 4.004
  walk: spin left = 0.5961 +- 0.0022
  formula: spin left = 0.5964
spin along z: formula rate = 5.8011 ns^-1
  formula lifetime = 172.4 ps
  kinetic-operator rate = 5.8304 ns^-1
  rate from operator, tau1 halved = 2.9042 ns^-1
  error ratio on halving coupling = 4.005
  walk: spin left = 0.5631 +- 0.0022
  formula: spin left = 0.5631
walk duration = 100 ps, electrons = 40000
z rate if collision time were used = 1.7532 ns^-1
diffusion constant, formula = 17185 nm^2/ps
diffusion constant, walk = 17119 +- 119 nm^2/ps
Q_plus = 0.5512 um^-1, Q_minus = 0.1837 um^-1
beta = alpha = 0.20 meV nm, operator rates:
  e2: below 1e-8 ns^-1 is True
  other two: 9.3503, 9.3503 ns^-1
equal couplings, a*tau1 = 0.5: exact rate*tau1 = 0.13397
  narrowing formula: 0.12500
pure Rashba, Omega*tau1 = 0.3: s*tau1 = -0.1000
pure Rashba, Omega*tau1 = 1.0: s*tau1 = -0.5000+0.8660j
\end{verbatim}
